**Duplicate neighbours on a two-by-two periodic lattice gas**

The program enumerates all sixteen occupancies and shows that the standard four-entry neighbour list gives each distinct adjacent pair the energy 2ε, where ε is the energy per list bond. It asserts that the full double sum visits each pair four times on this cell and twice on cells of side 3, 4 and 5. Closed formulas for the grand partition function Ξ and the coverage θ are compared with explicit sums, with J the energy per distinct occupied pair. The stationary state of a sixteen-state adsorption–desorption process returns J = 0.100 eV for an input ε = 0.050 eV. At 500 K and chemical potential μ = 0.080 eV, the coverage is 0.597 with distinct pairs and 0.468 with the standard list. A strip eight sites wide gives 0.457, and the program asserts that the list value is the closer of the two. It also asserts that the list energy equals the energy per cell of the repeated pattern, so the duplicates belong in a model of an extended surface but not in one of an isolated patch. The remaining output sizes diagonal repulsion and the time needed to reach equilibrium.

## Check in Python

```python
# Result under test: on a 2x2 periodic square lattice gas, the standard
# four-entry neighbour list gives every distinct adjacent pair the energy
# 2*eps instead of eps, even after the usual factor 1/2 in the double sum.
# Symbols: eps = energy per list bond (eV), mu = chemical potential relative
# to an isolated occupied site (eV), z = exp(mu/kT), J = energy per distinct
# occupied pair (eV), theta = mean coverage, Xi = grand partition function.
import itertools
from collections import Counter
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

T = 500.0
eps = 0.05
mu = 0.08
kT = const.k * T / const.e
z = np.exp(mu / kT)
AXIAL = [(0, 1), (0, -1), (1, 0), (-1, 0)]       # right, left, down, up
DIAGONAL = [(1, 1), (1, -1), (-1, 1), (-1, -1)]


def neighbour_list(L, offsets):
    return np.array([[((r + dr) % L) * L + (c + dc) % L
                      for dr, dc in offsets]
                     for r in range(L) for c in range(L)])


def distinct_pairs(L, squared_distance, periodic=True):
    """Pairs i<j found from geometry, without any neighbour list."""
    found = []
    for i, j in itertools.combinations(range(L * L), 2):
        dr, dc = abs(i // L - j // L), abs(i % L - j % L)
        if periodic:
            dr, dc = min(dr, L - dr), min(dc, L - dc)
        if dr * dr + dc * dc == squared_distance:
            found.append((i, j))
    return found


def all_states(sites):
    numbers = np.arange(2 ** sites)[:, None]
    return (numbers >> np.arange(sites)[::-1]) & 1


def list_bonds(states, table):
    """Half of the full double sum over sites and their list entries."""
    return 0.5 * sum((states * states[:, table[:, k]]).sum(axis=1)
                     for k in range(table.shape[1]))


def pair_count(states, pairs):
    return sum(states[:, i] * states[:, j] for i, j in pairs)


def ensemble(states, energy, potential):
    number = states.sum(axis=1)
    weight = np.exp((potential * number - energy) / kT)
    Xi = weight.sum()
    return Xi, (weight * number).sum() / Xi / states.shape[1], weight / Xi


def closed_form(J):
    y = np.exp(-J / kT)
    Xi = 1 + 4*z + (2 + 4*y)*z**2 + 4*y**2*z**3 + y**4*z**4
    theta = (z + (1 + 2*y)*z**2 + 3*y**2*z**3 + y**4*z**4) / Xi
    return Xi, theta


# Counting of list entries
table2 = neighbour_list(2, AXIAL)
pairs2 = distinct_pairs(2, 1)
visits = Counter(tuple(sorted((i, int(j))))
                 for i in range(4) for j in table2[i])
half_visits = Counter(tuple(sorted((i, int(j))))
                      for i in range(4) for j in table2[i, [0, 2]])
assert set(visits) == set(pairs2) == set(half_visits)
assert set(visits.values()) == {4} and set(half_visits.values()) == {2}
assert pairs2 == distinct_pairs(2, 1, periodic=False)
for L in (3, 4, 5):
    larger = Counter(tuple(sorted((i, int(j))))
                     for i, row in enumerate(neighbour_list(L, AXIAL))
                     for j in row)
    assert set(larger) == set(distinct_pairs(L, 1))
    assert set(larger.values()) == {2}
diag_visits = Counter(tuple(sorted((i, int(j))))
                      for i, row in enumerate(neighbour_list(2, DIAGONAL))
                      for j in row)
assert set(diag_visits) == set(distinct_pairs(2, 2))
assert set(diag_visits.values()) == {8}

# All sixteen occupancies
states2 = all_states(4)
P = pair_count(states2, pairs2)
B = list_bonds(states2, table2)
assert len(states2) == 16 and np.array_equal(B, 2 * P)
E_distinct, E_list = eps * P, eps * B
classes = Counter(zip(states2.sum(axis=1).tolist(), P.tolist()))
assert classes == {(0, 0): 1, (1, 0): 4, (2, 1): 4,
                   (2, 0): 2, (3, 2): 4, (4, 4): 1}

# Energy of the repeated pattern, measured on a 4x4 cell
states_tiled = np.array([np.tile(s.reshape(2, 2), (2, 2)).ravel()
                         for s in states2])
E_tiled = eps * pair_count(states_tiled, distinct_pairs(4, 1)) / 4
assert np.allclose(E_tiled, E_list)

# Partition functions and coverages
Xi_distinct, theta_distinct, _ = ensemble(states2, E_distinct, mu)
Xi_list, theta_list, p_list = ensemble(states2, E_list, mu)
assert np.allclose(closed_form(eps), (Xi_distinct, theta_distinct))
assert np.allclose(closed_form(2 * eps), (Xi_list, theta_list))
mu_half_distinct = brentq(
    lambda m: ensemble(states2, E_distinct, m)[1] - 0.5, -0.5, 0.5)
mu_half_list = brentq(
    lambda m: ensemble(states2, E_list, m)[1] - 0.5, -0.5, 0.5)
assert abs(mu_half_distinct - eps) < 1e-9
assert abs(mu_half_list - 2 * eps) < 1e-9

# Kinetic Monte Carlo rates, solved exactly as a sixteen-state process
binding, strong_binding = 1.0, 1.8               # eV
attempt_rate, pulse = 1e13, 0.1                  # 1/s, s
site_area_nm2, mass_u = 0.25, 100.0
k_des = attempt_rate * np.exp(-binding / kT)
k_ads = z * k_des
index = {tuple(s): a for a, s in enumerate(states2.tolist())}
rates = np.zeros((16, 16))                       # rates[from, to]
for a, state in enumerate(states2):
    for site in range(4):
        flipped = state.copy()
        flipped[site] = 1 - state[site]
        b = index[tuple(flipped.tolist())]
        local_energy = eps * state[table2[site]].sum()
        change = (1 - 2 * state[site]) * local_energy
        assert abs(E_list[b] - E_list[a] - change) < 1e-12
        rates[a, b] = (k_des * np.exp(local_energy / kT)
                       if state[site] else k_ads)
generator = rates - np.diag(rates.sum(axis=1))
system = np.vstack([generator.T / k_des, np.ones(16)])
p_kinetic = np.linalg.lstsq(system, np.r_[np.zeros(16), 1.0],
                            rcond=None)[0]
assert np.allclose(p_kinetic, p_list, rtol=1e-7, atol=1e-12)
p_adjacent = p_kinetic[index[(1, 1, 0, 0)]]
p_diagonal = p_kinetic[index[(1, 0, 0, 1)]]
J_recovered = -kT * np.log(p_adjacent / p_diagonal)
assert abs(J_recovered - 2 * eps) < 1e-8
decay = np.sort(-np.linalg.eigvals(generator).real)
relaxation = 1 / decay[1]
assert abs(decay[0]) < 1e-6 * decay[1]
pressure_Pa = (k_ads * np.sqrt(2*np.pi * mass_u*const.atomic_mass * const.k*T)
               / (site_area_nm2 * 1e-18))
pressure_Torr = pressure_Pa / const.torr
lifetime = 1 / k_des
strong_lifetime = np.exp(strong_binding / kT) / attempt_rate
strong_crowded = strong_lifetime * np.exp(-4 * eps / kT)
assert relaxation < pulse / 10 and strong_crowded > 10 * pulse


# Larger lattices: enumeration and an infinitely long periodic strip
def transfer_matrix(width, diagonal_energy, potential):
    rows = all_states(width)
    right = np.roll(rows, -1, axis=1)
    left = np.roll(rows, 1, axis=1)
    inside = eps * (rows * right).sum(axis=1) - potential * rows.sum(axis=1)
    between = (eps * rows @ rows.T
               + diagonal_energy * (rows @ right.T + rows @ left.T))
    energy = (inside[:, None] + inside[None, :]) / 2 + between
    return rows, np.exp(-energy / kT)


def strip_coverage(width, diagonal_energy, potential):
    rows, matrix = transfer_matrix(width, diagonal_energy, potential)
    leading = np.linalg.eigh(matrix)[1][:, -1]
    return (leading**2 * rows.sum(axis=1)).sum() / width


eps_diag = eps / 2**1.5
states4 = all_states(16)
E4 = eps * list_bonds(states4, neighbour_list(4, AXIAL))
E4_diag = E4 + eps_diag * list_bonds(states4, neighbour_list(4, DIAGONAL))
Xi4, theta4, _ = ensemble(states4, E4, mu)
Xi4_diag, theta4_diag, _ = ensemble(states4, E4_diag, mu)
for energy_d, reference in ((0.0, Xi4), (eps_diag, Xi4_diag)):
    matrix4 = transfer_matrix(4, energy_d, mu)[1]
    assert np.isclose(np.trace(np.linalg.matrix_power(matrix4, 4)), reference)
assert abs(ensemble(states4, E4, 2 * eps)[1] - 0.5) < 1e-10
theta_strip = strip_coverage(8, 0.0, mu)
theta_strip_diag = strip_coverage(8, eps_diag, mu)
# Width convergence: the remaining finite-width error is far below the effects
assert abs(theta_strip - strip_coverage(6, 0.0, mu)) < 3e-3
assert abs(theta_strip_diag - strip_coverage(6, eps_diag, mu)) < 1e-2
assert abs(strip_coverage(8, 0.0, 2 * eps) - 0.5) < 1e-8
assert abs(theta_list - theta_strip) < abs(theta_distinct - theta_strip)

print(f"temperature = {T:.0f} K, kT = {kT:.5f} eV")
print(f"eps = {eps:.3f} eV, mu = {mu:.3f} eV, z = {z:.4f}")
print("list of site 0 (right, left, down, up):", table2[0].tolist())
print("distinct adjacent pairs:", pairs2)
print("visits per pair, full double sum:", visits[(0, 1)])
print("visits per pair, half-list:", half_visits[(0, 1)])
print("diagonal count per pair after factor 1/2:", diag_visits[(0, 3)] // 2)
print("n0n1n2n3  N  pairs  list bonds  E_distinct/eV  E_list/eV")
for s, p, b, e1, e2 in zip(states2, P, B, E_distinct, E_list):
    print("".join(map(str, s)), f"     {s.sum()}  {p}      {b:.0f}"
          f"           {e1:.2f}           {e2:.2f}")
print(f"y: distinct {np.exp(-eps/kT):.5f}, list {np.exp(-2*eps/kT):.5f}")
print(f"Xi: distinct {Xi_distinct:.3f}, list {Xi_list:.3f}")
print(f"coverage 2x2, distinct pairs = {theta_distinct:.4f}")
print(f"coverage 2x2, standard list = {theta_list:.4f}")
print(f"probability of one adjacent double = {p_adjacent:.5f}")
print(f"probability of one diagonal double = {p_diagonal:.5f}")
print(f"J recovered from kinetics = {J_recovered:.5f} eV")
print(f"half-coverage mu, distinct pairs = {mu_half_distinct:.4f} eV")
print(f"half-coverage mu, standard list = {mu_half_list:.4f} eV")
print(f"coverage 4x4 = {theta4:.4f}")
print(f"coverage infinite strip, width 8 = {theta_strip:.4f}")
print(f"diagonal repulsion tried = {eps_diag:.5f} eV")
print(f"coverage 4x4 with diagonal repulsion = {theta4_diag:.4f}")
print(f"coverage strip with diagonal repulsion = {theta_strip_diag:.4f}")
print(f"binding = {binding:.1f} eV, attempt rate = {attempt_rate:.0e} 1/s")
print(f"site area = {site_area_nm2:.2f} nm2, mass = {mass_u:.0f} u")
print(f"desorption rate, isolated = {k_des:.1f} 1/s")
print(f"adsorption rate, empty site = {k_ads:.1f} 1/s")
print(f"pressure for this mu = {pressure_Torr:.4f} Torr")
print(f"isolated lifetime = {lifetime:.3e} s")
print(f"slowest 2x2 relaxation = {relaxation:.3e} s, pulse = {pulse:.1f} s")
print(f"lifetime at {strong_binding:.1f} eV = {strong_lifetime:.2e} s")
print(f"same with four list neighbours = {strong_crowded:.2e} s")
print("done: every assertion held")
```

Output:

```
temperature = 500 K, kT = 0.04309 eV
eps = 0.050 eV, mu = 0.080 eV, z = 6.4027
list of site 0 (right, left, down, up): [1, 1, 2, 2]
distinct adjacent pairs: [(0, 1), (0, 2), (1, 3), (2, 3)]
visits per pair, full double sum: 4
visits per pair, half-list: 2
diagonal count per pair after factor 1/2: 4
n0n1n2n3  N  pairs  list bonds  E_distinct/eV  E_list/eV
0000      0  0      0           0.00           0.00
0001      1  0      0           0.00           0.00
0010      1  0      0           0.00           0.00
0011      2  1      2           0.05           0.10
0100      1  0      0           0.00           0.00
0101      2  1      2           0.05           0.10
0110      2  0      0           0.00           0.00
0111      3  2      4           0.10           0.20
1000      1  0      0           0.00           0.00
1001      2  0      0           0.00           0.00
1010      2  1      2           0.05           0.10
1011      3  2      4           0.10           0.20
1100      2  1      2           0.05           0.10
1101      3  2      4           0.10           0.20
1110      3  2      4           0.10           0.20
1111      4  4      8           0.20           0.40
y: distinct 0.31334, list 0.09818
Xi: distinct 279.269, list 134.978
coverage 2x2, distinct pairs = 0.5966
coverage 2x2, standard list = 0.4682
probability of one adjacent double = 0.02982
probability of one diagonal double = 0.30371
J recovered from kinetics = 0.10000 eV
half-coverage mu, distinct pairs = 0.0500 eV
half-coverage mu, standard list = 0.1000 eV
coverage 4x4 = 0.4591
coverage infinite strip, width 8 = 0.4569
diagonal repulsion tried = 0.01768 eV
coverage 4x4 with diagonal repulsion = 0.3881
coverage strip with diagonal repulsion = 0.3876
binding = 1.0 eV, attempt rate = 1e+13 1/s
site area = 0.25 nm2, mass = 100 u
desorption rate, isolated = 832.6 1/s
adsorption rate, empty site = 5331.0 1/s
pressure for this mu = 0.0136 Torr
isolated lifetime = 1.201e-03 s
slowest 2x2 relaxation = 3.363e-04 s, pulse = 0.1 s
lifetime at 1.8 eV = 1.39e+05 s
same with four list neighbours = 1.34e+03 s
done: every assertion held
```
